# Koster–Slater Bound Level in a Chain, with an Oxide Trap Example: test program

```python
"""
Result under test: an infinite chain with nearest-neighbour hopping -t and
one site shifted by U (nonzero) has exactly one bound level,
    E = sign(U) * sqrt(U**2 + 4*t**2), measured from the band centre.
Symbols: t hopping (eV), U on-site shift (eV), a site spacing (nm),
G_n(E) Green function between sites n apart, z decay factor per site,
kappa = -ln|z|. Site energies of the perfect chain are zero.
The example uses rough values in the regime of a vacancy trap in HfO2.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import gamma, ive


def bound_level(U, t):
    return np.sign(U) * np.sqrt(U**2 + 4 * t**2)


def green_closed(n, E, t):
    root = np.sign(E) * np.sqrt(E**2 - 4 * t**2)
    z = (-E + root) / (2 * t)
    return z**abs(n) / root


def green_quadrature(n, E, t):
    def integrand(k):
        return np.cos(n * k) / (E + 2 * t * np.cos(k))
    return quad(integrand, 0, np.pi, epsabs=1e-12, epsrel=1e-11)[0] / np.pi


def lowest_level(site_energies, t):
    hop = -t * np.ones(len(site_energies) - 1)
    values, _ = eigh_tridiagonal(site_energies, hop, select='i',
                                 select_range=(0, 0))
    return values[0]


def defect_chain(N, site, U):
    energies = np.zeros(N)
    energies[site] = U
    return energies


# Green function: closed form against the Brillouin-zone integral
for E in (-3.3, -2.2, 2.4, 4.0):
    for n in (0, 1, 2, 5):
        assert abs(green_closed(n, E, 1.0)
                   - green_quadrature(n, E, 1.0)) < 1e-8

# Level, uniqueness and wavefunction: full diagonalization of a long chain
N = 401
centre = N // 2
for t_test, U_test in ((1.0, -2.5), (1.0, 2.5), (0.7, -0.3), (0.7, 0.3),
                       (1.3, 5.0)):
    values, vectors = eigh_tridiagonal(defect_chain(N, centre, U_test),
                                       -t_test * np.ones(N - 1))
    outside = np.flatnonzero(np.abs(values) > 2 * t_test)
    assert len(outside) == 1
    index = outside[0]
    E = bound_level(U_test, t_test)
    assert abs(values[index] - E) < 1e-9
    psi = vectors[:, index]
    z = (U_test - E) / (2 * t_test)
    assert abs(psi[centre + 1] / psi[centre] - z) < 1e-8
    assert abs(psi[centre + 3] / psi[centre] - z**3) < 1e-8
    assert abs(psi[centre]**2 - abs(U_test / E)) < 1e-8
    assert abs(np.arcsinh(abs(U_test) / (2 * t_test))
               + np.log(abs(psi[centre + 1] / psi[centre]))) < 1e-7
    in_band = np.delete(vectors, index, axis=1)
    assert np.max(in_band**2) < 5 / N  # extended states only

# Slope of the numerical level equals the weight on the defect
step = 1e-4
slope = (lowest_level(defect_chain(N, centre, -2.5 + step), 1.0)
         - lowest_level(defect_chain(N, centre, -2.5 - step), 1.0)) / (2*step)
assert abs(slope - 2.5 / np.sqrt(2.5**2 + 4)) < 1e-7

# Weak perturbation: depth tends to U^2/(4t)
weak_U = -0.05
weak_depth = -2 - lowest_level(defect_chain(4001, 2000, weak_U), 1.0)
assert abs(weak_depth / (weak_U**2 / 4) - 1) < 3e-4

# Defect at site m from an end: threshold t/m and image correction
for m in (1, 3):
    weak = lowest_level(defect_chain(1500, m - 1, -0.95 / m), 1.0)
    strong = lowest_level(defect_chain(1500, m - 1, -1.10 / m), 1.0)
    assert weak > -2 and strong < -2
    root = np.sqrt(strong**2 - 4)
    z = (-strong - root) / 2
    assert abs((1.10 / m) * (1 - z**(2 * m)) / root - 1) < 1e-7


# Simple cubic lattice: |G_0| at energy 6t+depth below the band centre
def cubic_green(depth, t):
    def integrand(s):
        return np.exp(-depth * s) * ive(0, 2 * t * s)**3
    near = quad(integrand, 0, 1, epsabs=1e-11)[0]
    far = quad(lambda v: 2 * integrand(1 / v**2) / v**3, 0, 1,
               epsabs=1e-11, limit=200)[0]
    return near + far


def cubic_lowest(U, t, L=15):
    line = sparse.diags([np.ones(L - 1), np.ones(L - 1)], [-1, 1])
    one = sparse.identity(L)
    H = -t * (sparse.kron(sparse.kron(line, one), one)
              + sparse.kron(sparse.kron(one, line), one)
              + sparse.kron(sparse.kron(one, one), line))
    shift = np.zeros(L**3)
    shift[L**3 // 2] = U
    H = (H + sparse.diags(shift)).tocsr()
    return eigsh(H, k=1, which='SA', v0=np.ones(L**3),
                 return_eigenvectors=False)[0]


watson = (np.sqrt(6) / (32 * np.pi**3) * gamma(1/24) * gamma(5/24)
          * gamma(7/24) * gamma(11/24))
assert abs(6 * cubic_green(0.0, 1.0) - watson) < 1e-6

# Worked example: rough model inputs
a, t, U = 0.35, 1.0, -2.5            # nm, eV, eV
field, breakdown = 2.0, 5.0          # MV/cm
eps_static, eps_optical = 20.0, 4.5
temperature = 358.0                  # K
film_sites = 13

E = bound_level(U, t)
depth = abs(E) - 2 * t
kappa = np.arcsinh(abs(U) / (2 * t))
mass = const.hbar**2 / (2 * t * const.e * (a * 1e-9)**2) / const.m_e
E_diag = lowest_level(defect_chain(N, centre, U), t)

print(f"Spacing a = {a:.2f} nm")
print(f"Hopping t = {t:.2f} eV")
print(f"On-site shift U = {U:.2f} eV")
print(f"Band edges = {-2*t:.2f}, {2*t:.2f} eV")
print(f"Level from formula = {E:.6f} eV")
print(f"Level from {N}-site diagonalization = {E_diag:.6f} eV")
print(f"G_0 at level, by quadrature = {green_quadrature(0, E, t):.6f} 1/eV")
print(f"U*G_0 at level = {U*green_quadrature(0, E, t):.6f}")
print(f"Depth below band edge = {depth:.4f} eV")
print(f"Depth from weak-U law = {U**2/(4*t):.4f} eV")
print(f"Decay factor z = {(U-E)/(2*t):.4f}")
print(f"kappa per site = {kappa:.4f}")
print(f"Amplitude decay length = {a/kappa:.4f} nm")
print(f"Weight on defect site = {abs(U/E):.4f}")
print(f"Band-edge mass = {mass:.3f} electron masses")

print("Depths for other U: U (eV), diagonalized (eV), formula (eV)")
for other_U in (-0.1, -0.5, -1.0, -2.0):
    numerical = -2*t - lowest_level(defect_chain(2001, 1000, other_U), t)
    formula = abs(bound_level(other_U, t)) - 2*t
    assert abs(numerical - formula) < 1e-9
    print(f"  {other_U:.1f}  {numerical:.6f}  {formula:.6f}")

# Dimensionality
threshold_same_t = 1 / cubic_green(0.0, t)
t_cubic = t / 3                     # same total bandwidth as the chain
threshold_same_width = 1 / cubic_green(0.0, t_cubic)
assert abs(U) < threshold_same_t
cube_same_t = cubic_lowest(U, t)
assert cube_same_t > -6 * t
depth_cubic = brentq(lambda d: abs(U) * cubic_green(d, t_cubic) - 1,
                     1e-6, abs(U))
cube_same_width = cubic_lowest(U, t_cubic)
assert abs(cube_same_width + 6 * t_cubic + depth_cubic) < 1e-5
print(f"Cubic threshold |U|, same t = {threshold_same_t:.3f} eV")
print(f"Cubic threshold |U|, same width = {threshold_same_width:.3f} eV")
print(f"Cubic depth, same width = {depth_cubic:.4f} eV")

# Coulomb tail of a charged defect, added on all other sites
coulomb = const.e / (4 * np.pi * const.epsilon_0 * a * 1e-9)  # eV
distance = np.abs(np.arange(N) - centre)
print("Coulomb tail: charge (e), permittivity, level shift (eV)")
for charge, eps in ((1, eps_static), (2, eps_static), (1, eps_optical)):
    energies = defect_chain(N, centre, U)
    others = distance > 0
    energies[others] -= charge * coulomb / (eps * distance[others])
    print(f"  {charge}  {eps:.1f}  {lowest_level(energies, t)-E:.4f}")
repulsion = coulomb / eps_optical
polarization = 0.5 * coulomb * (1 / eps_optical - 1 / eps_static)
print(f"Repulsion at distance a, optical = {repulsion:.3f} eV")
print(f"Lattice polarization, radius a = {polarization:.3f} eV")
depth_heavy = abs(bound_level(U, t / 2)) - t
print(f"Depth with doubled mass (t/2) = {depth_heavy:.4f} eV")

# Film thickness, gate field and escape to contacts
middle = film_sites // 2
film = defect_chain(film_sites, middle, U)
drop = field * 1e8 * a * 1e-9       # eV per site for one electron
tilt = drop * (np.arange(film_sites) - middle)
film_level = lowest_level(film, t)
field_level = lowest_level(film + tilt, t)
print(f"Film thickness = {film_sites*a:.2f} nm")
print(f"Film-end level shift = {film_level-E:.2e} eV")
print(f"Gate field = {field:.1f} MV/cm")
print(f"Rough breakdown field = {breakdown:.1f} MV/cm")
print(f"Field energy per site = {drop:.4f} eV")
print(f"Field-induced level shift = {field_level-film_level:.2e} eV")

# A matched lead at its band centre acts on the end site as -i*t
surface_green = 0j
eta = 0.01 * t
for _ in range(5000):
    surface_green = 1 / (1j * eta - t**2 * surface_green)
assert abs(t**2 * surface_green + 1j * t) < 0.01 * t
H_open = (np.diag(film + tilt).astype(complex)
          - t * (np.eye(film_sites, k=1) + np.eye(film_sites, k=-1)))
H_open[0, 0] -= 1j * t
H_open[-1, -1] -= 1j * t
open_values, open_vectors = np.linalg.eig(H_open)
trap = np.argmax(np.abs(open_vectors[middle])**2)
width = -2 * open_values[trap].imag
assert width > 0
lifetime = const.hbar / (width * const.e)
print(f"Contact-induced width = {width:.2e} eV")
print(f"Escape time to contacts = {lifetime:.2e} s")

thermal = const.k * temperature / const.e
print(f"Temperature = {temperature:.0f} K")
print(f"Thermal energy = {thermal:.4f} eV")
print(f"Depth / thermal energy = {depth/thermal:.1f}")
print(f"Boltzmann factor for depth = {np.exp(-depth/thermal):.2e}")
print("PASS")
```

It prints:

```
Spacing a = 0.35 nm
Hopping t = 1.00 eV
On-site shift U = -2.50 eV
Band edges = -2.00, 2.00 eV
Level from formula = -3.201562 eV
Level from 401-site diagonalization = -3.201562 eV
G_0 at level, by quadrature = -0.400000 1/eV
U*G_0 at level = 1.000000
Depth below band edge = 1.2016 eV
Depth from weak-U law = 1.5625 eV
Decay factor z = 0.3508
kappa per site = 1.0476
Amplitude decay length = 0.3341 nm
Weight on defect site = 0.7809
Band-edge mass = 0.311 electron masses
Depths for other U: U (eV), diagonalized (eV), formula (eV)
  -0.1  0.002498  0.002498
  -0.5  0.061553  0.061553
  -1.0  0.236068  0.236068
  -2.0  0.828427  0.828427
Cubic threshold |U|, same t = 3.957 eV
Cubic threshold |U|, same width = 1.319 eV
Cubic depth, same width = 0.7830 eV
Coulomb tail: charge (e), permittivity, level shift (eV)
  1  20.0  -0.0443
  2  20.0  -0.0930
  1  4.5  -0.2335
Repulsion at distance a, optical = 0.914 eV
Lattice polarization, radius a = 0.354 eV
Depth with doubled mass (t/2) = 1.6926 eV
Film thickness = 4.55 nm
Film-end level shift = 1.67e-06 eV
Gate field = 2.0 MV/cm
Rough breakdown field = 5.0 MV/cm
Field energy per site = 0.0700 eV
Field-induced level shift = -8.87e-04 eV
Contact-induced width = 1.31e-05 eV
Escape time to contacts = 5.02e-11 s
Temperature = 358 K
Thermal energy = 0.0309 eV
Depth / thermal energy = 38.9
Boltzmann factor for depth = 1.22e-17
PASS
```
